\section*{By-product readsorption and the travelling saturation front in ALD}

A precursor pulse in atomic layer deposition (ALD) saturates a channel from the inlet downstream. If the released by-product blocks sites ahead of the front, the film is thinner there even when the pulse is long enough to use up every site. The derivation below gives the thickness profile and the front speed. The model uses amide-based HfO$_2$ growth, in which the by-product is dimethylamine.

\subsection*{1. Premises and notation}

Index 1 denotes the precursor and index 2 the by-product.

\begin{enumerate}
\item The gas moves in plug flow along $x$ with constant speed $u$. There is no axial diffusion, and the densities $c_1$ and $c_2$ are uniform over the cross-section. Both species are dilute in a carrier gas, so reactions leave $u$ unchanged.
\item The channel has wall area $s$ per unit gas volume and $N$ equivalent sites per unit wall area. A site is free, occupied by a precursor, or blocked by a by-product. The corresponding fractions are $\phi$, $\theta_1$ and $\theta_2$, with $\phi+\theta_1+\theta_2=1$.
\item A free site captures species $i$ at the rate $\kappa_i c_i$, with $\kappa_1>0$ and $\kappa_2>0$. Both captures are irreversible during the pulse.
\item Each captured precursor takes one site and promptly releases $n>0$ by-product molecules into the gas. Each captured by-product blocks one site.
\item At $t=0$ all sites are free and the channel contains neither species. For $t>0$ the inlet at $x=0$ supplies $c_1=c_0$ and $c_2=0$.
\item The oxidant step turns each adsorbed precursor into a fixed amount of film, removes the blocking species and restores all sites. The thickness grown per cycle is therefore proportional to $\theta_1$ at the end of the precursor pulse.
\end{enumerate}

The sticking coefficients $\beta_i$ are defined as capture probabilities per collision with a free site. For a Maxwellian gas of molecular mass $m_i$, the wall flux is $c_i\bar v_i/4$, so
\begin{equation}
\kappa_i=\frac{\beta_i\bar v_i}{4N},\qquad
\bar v_i=\sqrt{\frac{8k_{\mathrm B}T}{\pi m_i}} .
\label{eq:kappa}
\end{equation}

\subsection*{2. Balance equations}

Counting molecules in the gas and sites on the wall gives
\begin{align}
\partial_t c_1+u\,\partial_x c_1&=-sN\kappa_1c_1\phi,\\
\partial_t c_2+u\,\partial_x c_2&=sN\,(n\kappa_1c_1-\kappa_2c_2)\,\phi,\\
\partial_t\theta_1&=\kappa_1c_1\phi,\qquad
\partial_t\theta_2=\kappa_2c_2\phi .
\end{align}

The gas first reaches position $x$ at time $x/u$. Let $t'=t-x/u$ be the time since that arrival. At fixed $t'$, the chain rule gives $u\,\partial_x|_{t'}=u\,\partial_x+\partial_t$, which is the left-hand operator of both gas equations. The gas stored in the channel is thus fully included. Define
\begin{equation}
\xi=\frac{sN\kappa_1}{u}\,x,\quad
\tau=\kappa_1c_0t',\quad
a=\frac{c_1}{c_0},\quad b=\frac{c_2}{c_0},\quad
r=\frac{\kappa_2}{\kappa_1}.
\end{equation}
The equations become
\begin{align}
\partial_\xi a&=-a\phi, &
\partial_\xi b&=(na-rb)\phi, \label{eq:gas}\\
\partial_\tau\theta_1&=a\phi, &
\partial_\tau\phi&=-(a+rb)\phi . \label{eq:surface}
\end{align}
The boundary values are $a=1$ and $b=0$ at $\xi=0$. No species reaches a position before $\tau=0$, so $\phi=1$ at $\tau=0$. Equation \eqref{eq:gas} then gives the initial precursor profile
\begin{equation}
a(\xi,0)=q(\xi),\qquad q(\xi)=e^{-\xi}.
\end{equation}

\subsection*{3. By-product density as a function of precursor density}

At finite $\tau$, both $\phi$ and $a$ are positive, because each obeys a linear decay equation that starts from 1. Hence $a$ falls strictly with $\xi$ and can replace $\xi$ as the coordinate. Dividing the two gas equations removes $\phi$:
\begin{equation}
\frac{db}{da}=-n+\frac{r\,b}{a},\qquad b(1)=0 .
\label{eq:bode}
\end{equation}
Multiplication by $a^{-r}$ gives $d(a^{-r}b)/da=-na^{-r}$. Integration from $a$ to 1 yields
\begin{equation}
b(a)=n\,a^r\int_a^1 y^{-r}\,dy
=\frac{n\,(a-a^r)}{r-1}\quad(r\neq1),
\label{eq:b}
\end{equation}
and $b=-na\ln a$ for $r=1$. The integral shows that $b>0$ for $0<a<1$. The closed forms also show that $b\to0$ as $a\to0$ for every $r>0$: far ahead of the front, both gases have been consumed.

\subsection*{4. Solving for the front}

Introduce the function
\begin{equation}
H(a)=\int_a^1\frac{y+r\,b(y)}{y}\,dy .
\end{equation}
By equation \eqref{eq:bode}, $rb/y=n+db/dy$. The integral can therefore be done without specifying $r$:
\begin{equation}
H(a)=(1+n)(1-a)-b(a).
\label{eq:H}
\end{equation}
Its integrand is positive, so $H>0$ for $0<a<1$, while $H(1)=0$.

The first gas equation reads $\partial_\xi\ln a=-\phi$. Differentiating with respect to $\tau$ and using equation \eqref{eq:surface} gives
\begin{equation}
\partial_\xi(\partial_\tau\ln a)=-\partial_\tau\phi=(a+rb)\phi
=-\frac{a+rb}{a}\,\partial_\xi a=\partial_\xi H(a).
\end{equation}
At $\xi=0$, both $\partial_\tau\ln a$ and $H$ vanish. Hence
\begin{equation}
\partial_\tau a=a\,H(a),\qquad
\tau=\int_q^a\frac{dy}{y\,H(y)} .
\label{eq:time}
\end{equation}
Differentiate the second relation with respect to $\xi$ at fixed $\tau$. With $\partial_\xi a=-a\phi$ and $dq/d\xi=-q$, this gives
\begin{equation}
0=-\frac{\phi}{H(a)}+\frac1{H(q)}
\quad\Longrightarrow\quad
\phi=\frac{H(a)}{H(q)} .
\end{equation}
The precursor coverage now follows by direct integration:
\begin{equation}
\partial_\tau\theta_1=a\phi=\frac{\partial_\tau a}{H(q)}
\quad\Longrightarrow\quad
\theta_1(\xi,\tau)=\frac{a-q}{H(q)} .
\label{eq:coverage}
\end{equation}

\subsection*{5. Final thickness profile}

For $\xi>0$, $a$ starts at $q<1$ and rises as long as $H(a)>0$. It therefore tends to 1, and $\phi$ tends to zero. The final coverage is
\begin{equation}
\theta_1(\xi,\infty)=\frac{1-q}{H(q)}
=\left[1+n-\frac{b(q)}{1-q}\right]^{-1}.
\label{eq:profile}
\end{equation}

At the inlet, $q\to1$. Equation \eqref{eq:bode} gives $b'(1)=-n$, so $b(q)/(1-q)\to n$ and $\theta_1\to1$. Far downstream, $q\to0$ and $b(q)\to0$, so
\begin{equation}
\boxed{\theta_1(0,\infty)=1,\qquad
\theta_1(\xi\to\infty,\infty)=\frac1{1+n}}
\end{equation}

The profile falls monotonically between these values. Indeed, $b''(a)=-nr\,a^{r-2}<0$, so $b$ is concave. With $b(1)=0$, concavity makes $b(q)/(1-q)$ decrease as $q$ decreases, which is the direction of increasing $\xi$.

The fractional thickness loss on the plateau is $n/(1+n)$. A longer pulse cannot recover it, because no free sites remain. Neither sticking coefficient enters the plateau value. They affect the distance over which it is approached, through $r$ and through the length unit $u/(sN\kappa_1)$.

\subsection*{6. Front speed}

Follow a point of fixed relative density $a$. With $y\to e^{-y}$, equation \eqref{eq:time} becomes
\begin{equation}
\tau=\int_{\ln(1/a)}^{\xi}\frac{dy}{H(e^{-y})},
\qquad
\left.\frac{d\xi}{d\tau}\right|_a=H(e^{-\xi})\to1+n .
\label{eq:arrival}
\end{equation}
The difference $H(e^{-y})-(1+n)$ decays exponentially with $y$, so its contribution to the integral converges. At large $\xi$, $a$ therefore depends on $\xi-(1+n)\tau$ alone: the front travels without changing shape.

Back in physical units, let $w$ be the front speed measured with the delay $t'$, and let $w_0$ be its value without readsorption. Setting $n=0$ gives $b=0$ and a scaled speed that tends to 1. Thus
\begin{equation}
\boxed{w=(1+n)\,w_0,\qquad w_0=\frac{u\,c_0}{sN}}
\end{equation}
Precursor conservation explains the factor: the inlet supplies the same number of molecules, but each length of wall retains $1+n$ times fewer.

On the laboratory clock, $dt=dt'+dx/u$, so the front speed is
\begin{equation}
v=\frac{u\,w}{u+w},\qquad
\frac{v}{v_0}=(1+n)\,\frac{1+\varepsilon}{1+(1+n)\varepsilon},
\qquad \varepsilon=\frac{c_0}{sN}.
\label{eq:lab}
\end{equation}
Here $v_0$ is the laboratory speed without readsorption. The laboratory ratio tends to $1+n$ when the gas holds few precursor molecules compared with the number of wall sites, $\varepsilon\to0$. Neither speed depends on the sticking coefficients.

\subsection*{7. A case in closed form}

For $n=1$ and $r=2$, $H=(1-a)(2-a)$ and equation \eqref{eq:time} integrates to
\begin{equation}
a=1-\left\{1+e^{2\tau}\left[(1-e^{-\xi})^{-2}-1\right]\right\}^{-1/2},
\qquad
\theta_1(\xi,\infty)=\frac1{2-e^{-\xi}} .
\end{equation}
At large $\xi$ the square bracket tends to $2e^{-\xi}$. The profile then depends on $\xi-2\tau$, which shows the doubled speed, and the final coverage tends to one half.

\subsection*{8. Numerical illustration: dimethylamine in HfO$_2$ growth}

Consider a model reactor fed with Hf[N(CH$_3$)$_2$]$_4$. One site is one surface hydroxyl group, and each adsorption is assumed to release $n=1$ dimethylamine molecule:
\begin{equation}
\mathrm{Hf[N(CH_3)_2]_4+OH^*\to O{-}Hf[N(CH_3)_2]_3^*+HN(CH_3)_2}.
\end{equation}
The asterisk marks a surface species. The amine is assumed to block another hydroxyl group until the oxidant step.

The channel is a gap of 2 mm between two coated plates, so $s$ is 2 divided by the gap. The gas is at 500 K, flows at 5 m/s and enters with a precursor partial pressure of 1 Pa. The ideal-gas law gives $c_0=p/(k_{\mathrm B}T)$. The molecular masses are 354.8 amu for the precursor and 45.1 amu for dimethylamine. Assumed surface parameters are $N=2.5$ nm$^{-2}$, $\beta_1=0.005$ and $\beta_2=0.0025$. A fully covered surface is assumed to yield 0.1 nm of film per cycle.

Equation \eqref{eq:kappa} gives $r=1.40$ and a length unit $u/(sN\kappa_1)$ of 2.32 cm. After 100 cycles, each with a precursor pulse held until no free sites remain, equation \eqref{eq:profile} gives:

\begin{center}
\begin{tabular}{lcc}
Position & Final $\theta_1$ & Thickness (nm)\\
\hline
Inlet & 1 & 10.0\\
3 cm & 0.617 & 6.17\\
30 cm & 0.500 & 5.00\\
\end{tabular}
\end{center}

The last row agrees with the plateau $1/(1+n)$ to within one part in a thousand. The model film loses 50.0 percent of its inlet thickness there.

The delay-based front speed rises from $w_0=0.290$ m/s without readsorption to $w=0.579$ m/s with it. With $\varepsilon=0.0579$, equation \eqref{eq:lab} gives laboratory speeds of 0.274 m/s and 0.519 m/s, a ratio of 1.90.

At 30 cm, the precursor density reaches half its inlet value 0.542 s after the gas arrives, by equation \eqref{eq:arrival}. Without readsorption, the same integral with $H=1-e^{-y}$ gives a delay of $\ln(e^{\xi}-1)/(\kappa_1c_0)=1.04$ s. In this model, readsorption makes the front arrive earlier and leaves a thinner film behind it.